# Closed-form index of a narrow metal-slot plasmon

**Student:** A slot between two metal walls gives a transcendental mode equation. How can its effective index come out of one square root inside another?

**Lecturer:** The slot is narrow, and that turns the equation into a quadratic. The premises are these. A dielectric of real permittivity $\varepsilon_d>0$ fills $|x|<w/2$, and metal of permittivity $\varepsilon_m$ fills $|x|>w/2$. Both are relative permittivities of isotropic, nonmagnetic media. Nothing depends on $y$, and the fields vary as $e^{i(\beta z-\omega t)}$. With this sign convention a passive metal has $\operatorname{Im}\varepsilon_m\ge 0$, so I write

$$\varepsilon_m=-\varepsilon'+i\varepsilon'',\qquad \varepsilon'>0,\quad 0\le\varepsilon''\le\varepsilon'.$$

The vacuum wavenumber is $k_0=\omega/c=2\pi/\lambda$, and we want $n_{\rm eff}=\beta/k_0$.

## The mode equation

**Student:** Which field components do you keep?

**Lecturer:** $H_y$, $E_x$ and $E_z$. Let $H_y=H(x)\,e^{i(\beta z-\omega t)}$. In a region of permittivity $\varepsilon$, Ampère's law $\nabla\times\mathbf H=-i\omega\varepsilon_0\varepsilon\,\mathbf E$ gives, with the common exponential dropped,

$$E_x=\frac{\beta}{\omega\varepsilon_0\varepsilon}H,\qquad E_z=\frac{i}{\omega\varepsilon_0\varepsilon}\frac{dH}{dx}.$$

The $y$ component of Faraday's law is $i\beta E_x-dE_z/dx=i\omega\mu_0H$. Inserting the two fields and using $\mu_0\varepsilon_0\omega^2=k_0^2$ gives

$$\frac{d^2H}{dx^2}=(\beta^2-\varepsilon k_0^2)\,H.$$

Define $\kappa_d^2=\beta^2-\varepsilon_dk_0^2$ and $\kappa_m^2=\beta^2-\varepsilon_mk_0^2$, with $\operatorname{Re}\kappa_m>0$ so that the field dies out in the metal.

**Student:** The slot is symmetric, so $H$ can be even or odd. Why should I accept one choice?

**Lecturer:** Because $E_x$ is proportional to $H$. An odd $H$ makes $E_x$ vanish at the centre, while an even $H$ does not. We seek the even mode:

$$H=\begin{cases}A\cosh(\kappa_dx), & |x|<w/2,\\ B\,e^{-\kappa_m(|x|-w/2)}, & |x|>w/2.\end{cases}$$

The tangential fields $H_y$ and $E_z$ are continuous at $x=w/2$. Since $E_z\propto H'/\varepsilon$, this means

$$A\cosh\frac{\kappa_dw}{2}=B,\qquad \frac{\kappa_d}{\varepsilon_d}A\sinh\frac{\kappa_dw}{2}=-\frac{\kappa_m}{\varepsilon_m}B.$$

By symmetry the other wall gives the same conditions. Eliminating $B$ and dividing by $A\cosh(\kappa_dw/2)$ leaves

$$\kappa_d\tanh\frac{\kappa_dw}{2}=-\frac{\varepsilon_d}{\varepsilon_m}\kappa_m .$$

## Where narrowness enters

**Student:** Now you will replace the hyperbolic tangent by its argument. What exactly do you throw away?

**Lecturer:** Let us separate it before throwing it away. Set

$$u=\frac{\kappa_dw}{2},\qquad \tau(u)=\frac{\tanh u}{u}=1-\frac{u^2}{3}+O(u^4),$$

and use the dimensionless quantities

$$q=\frac{\kappa_m}{k_0}=\sqrt{n_{\rm eff}^2-\varepsilon_m},\qquad a=-\frac{\varepsilon_d}{\varepsilon_mk_0w}.$$

The left side of the mode equation is $\kappa_d^2(w/2)\,\tau$, and $\kappa_d^2=k_0^2(n_{\rm eff}^2-\varepsilon_d)$. Multiplying the equation by $2/(k_0^2w)$ therefore gives

$$(n_{\rm eff}^2-\varepsilon_d)\,\tau(u)=2aq .$$

No approximation has been made so far. The function $\tau$ is even, so the sign chosen for $\kappa_d$ does not matter.

The narrow-slot premise is $|u|\ll1$: the width is much smaller than the transverse length $1/|\kappa_d|$, which for real $\kappa_d$ is the decay length in the dielectric. To leading order $\tau=1$, and

$$n_{\rm eff}^2-\varepsilon_d=2aq .$$

**Student:** The unknown still sits inside $q$, under a root. Shouldn't we square?

**Lecturer:** Squaring could admit false solutions. Take $q$ itself as the unknown instead. Its definition gives $n_{\rm eff}^2=q^2+\varepsilon_m$, hence

$$q^2-2aq-(\varepsilon_d-\varepsilon_m)=0,\qquad q_\pm=a\pm s,\qquad s=\sqrt{a^2+\varepsilon_d-\varepsilon_m},$$

where the root $s$ is the principal one, with $\operatorname{Re}s\ge0$.

## Choosing the root when the metal is lossy

**Student:** For real numbers I would take the plus sign. With a complex $\varepsilon_m$, "positive" means nothing.

**Lecturer:** The condition $\operatorname{Re}q>0$ still means something, because it is decay into the metal. First locate $a$ in the complex plane:

$$a=\frac{\varepsilon_d}{k_0w}\,\frac{\varepsilon'+i\varepsilon''}{|\varepsilon_m|^2},\qquad 0\le\arg a\le\frac{\pi}{4}.$$

Thus $\operatorname{Re}a^2\ge0$. Since $\operatorname{Re}(\varepsilon_d-\varepsilon_m)=\varepsilon_d+\varepsilon'>0$, we have $\operatorname{Re}s^2>0$, which puts $s$ in the sector $|\arg s|<\pi/4$. The sum $q_+=a+s$ then obeys $\operatorname{Re}q_+>0$ and $|\operatorname{Im}q_+|\le\operatorname{Re}q_+$. It is an admissible root.

**Student:** That admits $q_+$. It does not exclude $q_-$.

**Lecturer:** The product of the roots does. From the quadratic, $q_+q_-=-(\varepsilon_d-\varepsilon_m)$. Write $q_+=X+iY$. Then

$$\operatorname{Re}q_-=-\frac{(\varepsilon_d+\varepsilon')X-\varepsilon''Y}{|q_+|^2}\le-\frac{(\varepsilon_d+\varepsilon'-\varepsilon'')X}{|q_+|^2}<0,$$

because $Y\le X$ and $\varepsilon''\le\varepsilon'$. The root $q_-$ would grow into the metal and is rejected. Inserting $q_+$ into $n_{\rm eff}^2=\varepsilon_d+2aq$ yields the result:

$$\boxed{\,n_{\rm eff}^2=\varepsilon_d+2a^2+2a\sqrt{a^2+\varepsilon_d-\varepsilon_m},\qquad a=-\frac{\varepsilon_d}{\varepsilon_mk_0w}\,}$$

**Student:** You still owe me the sign of $n_{\rm eff}$. Could the wave grow along $z$?

**Lecturer:** Take the principal root, with $\operatorname{Re}n_{\rm eff}>0$. The sectors of $a$ and $s$ give $-\pi/4<\arg(as)<\pi/2$, so $\operatorname{Re}(as)>0$ and $\operatorname{Re}n_{\rm eff}^2>0$. For the imaginary part, use

$$(as)^2=a^4+\left(\frac{\varepsilon_d}{k_0w}\right)^2\left(\frac{\varepsilon_d}{\varepsilon_m^2}-\frac{1}{\varepsilon_m}\right).$$

The numbers $a^4$, $1/\varepsilon_m^2$ and $-1/\varepsilon_m$ have arguments $4\arg a$, $2\arg a$ and $\arg a$. All lie between $0$ and $\pi$, so $\operatorname{Im}(as)^2\ge0$. As $\operatorname{Im}(as)^2=2\operatorname{Re}(as)\operatorname{Im}(as)$, it follows that $\operatorname{Im}(as)\ge0$. Together with $\operatorname{Im}a^2\ge0$ this gives $\operatorname{Im}n_{\rm eff}^2\ge0$, and hence $\operatorname{Im}n_{\rm eff}\ge0$. The wave does not grow along $+z$.

## Does a narrower slot make the formula better without limit?

**Student:** The expansion parameter contains $w$. So the error must vanish as $w\to0$?

**Lecturer:** Compute $u$ from the result before deciding. Since $u^2=(k_0w)^2(n_{\rm eff}^2-\varepsilon_d)/4$ and $n_{\rm eff}^2-\varepsilon_d=2aq_+$,

$$u^2=-\frac{\varepsilon_d}{2\varepsilon_m}\left[-\frac{\varepsilon_d}{\varepsilon_m}+\sqrt{\left(\frac{\varepsilon_d}{\varepsilon_m}\right)^2+(k_0w)^2(\varepsilon_d-\varepsilon_m)}\,\right].$$

As $w\to0$ the bracket tends to $-2\varepsilon_d/\varepsilon_m$, so $u^2\to(\varepsilon_d/\varepsilon_m)^2$. This is not zero. The index rises as the slot closes, and the transverse length shrinks in proportion to $w$.

**Student:** Then what must I check?

**Lecturer:** Two small quantities. The inequality $|\sqrt{P+Q}|\le\sqrt{|P|}+\sqrt{|Q|}$ turns the last expression into

$$|u|^2\le\left|\frac{\varepsilon_d}{\varepsilon_m}\right|^2+\frac{k_0w}{2}\left|\frac{\varepsilon_d}{\varepsilon_m}\right|\sqrt{|\varepsilon_d-\varepsilon_m|}.$$

If both terms are much smaller than 1, the solution agrees with the premise $|u|\ll1$ from which it came.

There is also a way to restore what was dropped. The full mode equation differs from the quadratic by the replacement $a\to a/\tau(u)$. So evaluate $u$ from the closed form, put $a/\tau(u)$ in place of $a$, and repeat until the index settles. A settled value satisfies the full equation.

## Numerical illustration

**Student:** Let me try a metal slot of 50 nm filled with an electro-optic polymer, at a vacuum wavelength of 1550 nm. What do I use for the materials?

**Lecturer:** A model of a gold slot with assumed optical constants: polymer index 1.7, and metal permittivity with $\varepsilon'=$ 120 and $\varepsilon''=$ 10. The results belong to this model. No drive voltage is applied.

**Student:** Then $\varepsilon_d=$ 2.89 and $k_0w=$ 0.203. I get

$$\operatorname{Re}a=0.118,\qquad \operatorname{Im}a=0.00983,$$

and from the boxed formula

$$\operatorname{Re}n_{\rm eff}=2.355,\qquad \operatorname{Im}n_{\rm eff}=0.0247.$$

**Lecturer:** Turn the imaginary part into a length. The power varies as $|e^{i\beta z}|^2=e^{-2k_0z\operatorname{Im}n_{\rm eff}}$, so it falls by a factor $e$ over

$$L=\frac{1}{2k_0\operatorname{Im}n_{\rm eff}}=\frac{\lambda}{4\pi\operatorname{Im}n_{\rm eff}},$$

which is 4.99 µm here.

**Student:** And the premise? I find $|u|=$ 0.165, so $|u|^2/3=$ 0.0091.

**Lecturer:** Now repeat the replacement $a\to a/\tau(u)$ until it settles. The full mode equation gives a real part of 2.360 and an imaginary part of 0.0252. In this model the closed form therefore differs from the full complex index by 0.22 percent in magnitude.